# How Thickness Variation Lowers the Apparent Weibull Slope of Gate Stacks: verification in Python

```python
# Result under test: if a device lifetime T is Weibull (slope beta, scale eta)
# and ln(eta) is normal between devices (standard deviation s), then
#   Var(ln T) = s^2 + pi^2/(6 beta^2),
# and the Weibull with equal mean and variance of ln T has the slope
#   beta_a = beta / sqrt(1 + 6 beta^2 s^2 / pi^2).
# y = ln(t/eta0), eta0 = scale lifetime of the nominal device.
# Stack: SiO2 interlayer t_i, hafnia t_k, equivalent thickness x,
# field = V/x in the interlayer, Gamma = field acceleration (natural log),
# N = number of weakest-link cells, beta proportional to t_i.
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, gammaln

EULER = np.euler_gamma
z = np.linspace(-10, 10, 401)
wz = np.exp(-z**2 / 2) / np.sqrt(2 * np.pi) * (z[1] - z[0])
y_grid = np.linspace(-45, 25, 3501)
dy = y_grid[1] - y_grid[0]


def mixture_density(beta, s):
    """Density of y, by quadrature over the normal variable z."""
    u = np.exp(beta * (y_grid[:, None] - s * z[None, :]))
    return (beta * u * np.exp(-u)) @ wz


def mixture_cdf(y, beta, s):
    return float(np.sum(wz * -np.expm1(-np.exp(beta * (y - s * z)))))


def log_moments(density):
    norm = np.sum(density) * dy
    assert abs(norm - 1) < 1e-8
    mean = np.sum(y_grid * density) * dy
    return mean, np.sum((y_grid - mean)**2 * density) * dy


def variance_formula(beta, s):
    return s**2 + np.pi**2 / (6 * beta**2)


def matched_weibull(beta, s):
    slope = beta / np.sqrt(1 + 6 * beta**2 * s**2 / np.pi**2)
    return slope, EULER * (1 / slope - 1 / beta)


def likelihood_formula(beta, s):
    def condition(b):
        return b * s**2 + (digamma(1 + b / beta) + EULER) / beta - 1 / b
    b = brentq(condition, 0.01 * beta, 1.01 * beta, xtol=1e-13)
    return b, b * s**2 / 2 + gammaln(1 + b / beta) / b


def likelihood_direct(beta, density):
    """Maximize the mean log density of a Weibull over the mixture."""
    mean = np.sum(y_grid * density) * dy

    def log_power_mean(b):
        return np.log(np.sum(np.exp(b * y_grid) * density) * dy)

    fit = minimize_scalar(
        lambda b: -(np.log(b) + b * mean - log_power_mean(b)),
        bounds=(0.1 * beta, 1.5 * beta), method="bounded",
        options={"xatol": 1e-10})
    return fit.x, log_power_mean(fit.x) / fit.x


# ---- example inputs (rough typical values) ----
t_i0, t_k0 = 1.0, 2.0            # nm
sig_i, sig_k = 0.02, 0.05        # nm, device averages
kap_i, kap_k = 3.9, 20.0
volt = 2.0                       # V across the dielectric
Gamma = 2.5                      # cm/MV
beta0 = 1.2
area, cell_edge = 1.0e5, 1.0     # nm^2, nm
N = area / cell_edge**2
eta0 = 1000.0                    # s


def eq_thickness(t_i, t_k):
    return t_i + t_k * kap_i / kap_k


def log_tau(t_i, t_k):
    """ln of cell time, up to a constant; 1 V/nm = 10 MV/cm."""
    return -Gamma * 10 * volt / eq_thickness(t_i, t_k)


def slope_of(t_i):
    return beta0 * t_i / t_i0


def log_eta(t_i, t_k):
    return log_tau(t_i, t_k) - np.log(N) / slope_of(t_i)


def log_eta_cells(t_i, t_k):
    """63.2 % point of the minimum over N cells, F_cell=(t/tau)^beta."""
    return (log_tau(t_i, t_k)
            + np.log(-np.expm1(-1 / N)) / slope_of(t_i))


x0 = eq_thickness(t_i0, t_k0)
field = 10 * volt / x0
sens_field = Gamma * field / x0
sens_cells = np.log(N) / (beta0 * t_i0)
sens_i = sens_field + sens_cells
sens_k = sens_field * kap_i / kap_k
h = 1e-4
fd_i = (log_eta_cells(t_i0 + h, t_k0)
        - log_eta_cells(t_i0 - h, t_k0)) / (2 * h)
fd_k = (log_eta_cells(t_i0, t_k0 + h)
        - log_eta_cells(t_i0, t_k0 - h)) / (2 * h)
assert abs(fd_i / sens_i - 1) < 1e-4
assert abs(fd_k / sens_k - 1) < 1e-4
s0 = np.hypot(sens_i * sig_i, sens_k * sig_k)

# ---- moments, matching and likelihood fit against quadrature ----
for beta, s in [(0.8, 1.5), (1.2, 0.3), (2.0, 1.0), (beta0, s0)]:
    dens = mixture_density(beta, s)
    mean, var = log_moments(dens)
    assert abs(mean + EULER / beta) < 1e-6
    assert abs(var / variance_formula(beta, s) - 1) < 1e-6
    b_match, m_match = matched_weibull(beta, s)
    u = np.exp(b_match * (y_grid - m_match))
    mean_w, var_w = log_moments(b_match * u * np.exp(-u))
    assert abs(mean_w - mean) < 1e-6 and abs(var_w - var) < 1e-5
    b_dir, m_dir = likelihood_direct(beta, dens)
    b_for, m_for = likelihood_formula(beta, s)
    assert abs(b_dir - b_for) < 1e-5 and abs(m_dir - m_for) < 1e-5
var_quad = var                   # last case is the worked example

# small spread: likelihood slope falls twice as much as matched slope
dens_small = mixture_density(beta0, 0.05)
drop_match = beta0 - np.pi / np.sqrt(6 * log_moments(dens_small)[1])
drop_like = beta0 - likelihood_direct(beta0, dens_small)[0]
drop_ratio = drop_like / drop_match
assert abs(drop_ratio - 2) < 0.02

# ---- shape of the mixture on a Weibull plot ----


def local_slope(cdf, y, step=1e-3):
    def ordinate(v):
        return np.log(-np.log1p(-cdf(v)))
    return (ordinate(y + step) - ordinate(y - step)) / (2 * step)


def cdf0(y):
    return mixture_cdf(y, beta0, s0)


early_factor = np.exp(beta0**2 * s0**2 / 2)
for y in np.linspace(-18, 3, 85):
    assert local_slope(cdf0, y) <= beta0 + 1e-6
    bound = -np.expm1(-early_factor * np.exp(beta0 * y))
    assert cdf0(y) <= bound * (1 + 1e-10)
assert abs(local_slope(cdf0, -15) - beta0) < 1e-4
assert abs(cdf0(-15) / (early_factor * np.exp(-15 * beta0)) - 1) < 1e-4


def quantile(cdf, p):
    return brentq(lambda v: np.log(cdf(v) / p), -25, 8, xtol=1e-11)


def weibull_quantile(slope, log_scale, p):
    return log_scale + np.log(-np.log1p(-p)) / slope


beta_a, m_a = matched_weibull(beta0, s0)
beta_ml, m_ml = likelihood_formula(beta0, s0)
p_low = 1e-4
y_mix = quantile(cdf0, p_low)
y_match = weibull_quantile(beta_a, m_a, p_low)
y_ml = weibull_quantile(beta_ml, m_ml, p_low)
y_ignore = weibull_quantile(beta0, 0.0, p_low)
assert y_match < y_mix < y_ignore

# ---- nonlinear stack model, slope varying with interlayer thickness ----
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / np.sqrt(2 * np.pi)
TI, TK = np.meshgrid(t_i0 + sig_i * nodes, t_k0 + sig_k * nodes,
                     indexing="ij")
W = np.outer(weights, weights)
L = log_eta(TI, TK) - log_eta(t_i0, t_k0)
B = slope_of(TI)


def cdf_full(y):
    return float(np.sum(W * -np.expm1(-np.exp(B * (y - L)))))


cond_mean = L - EULER / B
var_full = (np.sum(W * cond_mean**2) - np.sum(W * cond_mean)**2
            + np.pi**2 / 6 * np.sum(W / B**2))
mean_L = np.sum(W * L)
std_L = np.sqrt(np.sum(W * (L - mean_L)**2))
skew_L = np.sum(W * (L - mean_L)**3) / std_L**3
y_full = quantile(cdf_full, p_low)

rng = np.random.default_rng(12345)
n_dev = 1_000_000
ti = t_i0 + sig_i * rng.standard_normal(n_dev)
tk = t_k0 + sig_k * rng.standard_normal(n_dev)
p_cell = -np.expm1(-rng.exponential(size=n_dev) / N)
log_life = log_tau(ti, tk) + np.log(p_cell) / slope_of(ti)
var_mc = np.var(log_life)
# sampling error of the variance is about 0.2 percent
assert abs(var_mc / var_full - 1) < 0.01
# linearization and constant slope cost terms of order one percent
assert abs(variance_formula(beta0, s0) / var_full - 1) < 0.02

# ---- sizes of neglected effects, as standard deviations of ln eta ----
temp, d_temp, E_act = 398.15, 1.0, 0.7          # K, K, eV
std_temp = E_act * q_e / (k_B * temp**2) * d_temp
d_volt = 0.005                                  # V
std_volt = Gamma * field * d_volt / volt
J_leak, R_series = 10.0, 1000.0                 # A/cm^2, ohm
drop = J_leak * area * 1e-14 * R_series         # V
shift_drop = Gamma * field * drop / volt
rough, patch_edge = 0.05, 10.0                  # nm, nm
n_patch = int(round(area / patch_edge**2))
# Roughness is treated here at constant beta. This fails for the final slope:
# with beta following the local t_i, the slope within a rough device is
# about 1.07 and the matched slope of the population about 0.85.
g = rng.standard_normal((4000, n_patch))
dev = -np.log(np.mean(np.exp(-beta0 * sens_i * rough * g), axis=1)) / beta0
std_rough, shift_rough = np.std(dev), np.mean(dev)
s_all = np.sqrt(s0**2 + std_temp**2 + std_volt**2 + std_rough**2)

print(f"interlayer, hafnia thickness: {t_i0:.2f}, {t_k0:.2f} nm")
print(f"their device-to-device std: {sig_i:.3f}, {sig_k:.3f} nm")
print(f"permittivities SiO2, HfO2: {kap_i:.1f}, {kap_k:.1f}")
print(f"dielectric voltage: {volt:.2f} V; Gamma: {Gamma:.2f} cm/MV")
print(f"intrinsic slope beta: {beta0:.3f}; eta0: {eta0:.0f} s")
print(f"area: {area*1e-6:.2f} um^2; cell edge: {cell_edge:.1f} nm")
print(f"cell number N: {N:.0f}; ln N: {np.log(N):.3f}")
print(f"equivalent thickness x: {x0:.3f} nm")
print(f"field in interlayer: {field:.2f} MV/cm")
print(f"field in hafnia: {field*kap_i/kap_k:.2f} MV/cm")
print(f"field part of sensitivity: {sens_field:.2f} per nm")
print(f"cell part of sensitivity: {sens_cells:.2f} per nm")
print(f"total for t_i: {sens_i:.2f}; for t_k: {sens_k:.2f} per nm")
print(f"finite differences t_i, t_k: {fd_i:.2f}, {fd_k:.2f} per nm")
print(f"std of ln eta from t_i: {sens_i*sig_i:.4f}")
print(f"std of ln eta from t_k: {sens_k*sig_k:.4f}")
print(f"total s: {s0:.4f}; s^2: {s0**2:.4f}")
print(f"intrinsic variance pi^2/(6 beta^2): {np.pi**2/6/beta0**2:.4f}")
print(f"Var(ln T) formula: {variance_formula(beta0, s0):.4f}")
print(f"Var(ln T) quadrature: {var_quad:.4f}")
print(f"matched slope beta_a: {beta_a:.4f}")
print(f"beta_a/beta: {beta_a/beta0:.4f}")
print(f"matched scale eta_a: {eta0*np.exp(m_a):.1f} s")
print(f"large-beta ceiling pi/(sqrt6 s): {np.pi/np.sqrt(6)/s0:.4f}")
print(f"likelihood slope: {beta_ml:.4f}")
print(f"likelihood scale: {eta0*np.exp(m_ml):.1f} s")
print(f"slope-drop ratio at s=0.05: {drop_ratio:.4f}")
for p in (1e-4, 1e-2, 0.5, 0.99):
    print(f"local slope at F={p:g}: "
          f"{local_slope(cdf0, quantile(cdf0, p)):.4f}")
print(f"early factor exp(beta^2 s^2/2): {early_factor:.4f}")
print(f"100 ppm life, mixture: {eta0*np.exp(y_mix):.4f} s")
print(f"100 ppm life, matched Weibull: {eta0*np.exp(y_match):.4f} s")
print(f"100 ppm life, likelihood fit: {eta0*np.exp(y_ml):.4f} s")
print(f"100 ppm life, no variation: {eta0*np.exp(y_ignore):.4f} s")
print(f"mixture/matched life ratio: {np.exp(y_mix-y_match):.3f}")
print(f"no-variation/mixture life ratio: {np.exp(y_ignore-y_mix):.3f}")
print(f"nonlinear model Var(ln T): {var_full:.4f}")
print(f"Monte Carlo Var(ln T), {n_dev} devices: {var_mc:.4f}")
print(f"nonlinear model matched slope: {np.pi/np.sqrt(6*var_full):.4f}")
print(f"nonlinear model skewness of ln eta: {skew_L:.4f}")
print(f"nonlinear model 100 ppm life: {eta0*np.exp(y_full):.4f} s")
print(f"nonlinear local slope there: {local_slope(cdf_full, y_full):.4f}")
print(f"temperature {temp:.2f} K, std {d_temp:.1f} K, Ea {E_act:.1f} eV")
print(f"  gives std of ln eta: {std_temp:.4f}")
print(f"voltage std {d_volt*1e3:.1f} mV gives: {std_volt:.4f}")
print(f"leakage {J_leak:.0f} A/cm^2, series {R_series:.0f} ohm")
print(f"  drop: {drop*1e6:.2f} uV; shift of ln eta: {shift_drop:.1e}")
print(f"roughness {rough:.2f} nm, {n_patch} patches of {patch_edge:.0f} nm")
print(f"  std of ln eta: {std_rough:.3f}; mean shift: {shift_rough:.2f}")
print(f"s with these spreads added: {s_all:.4f}")
print(f"matched slope then, constant beta (too high): {matched_weibull(beta0, s_all)[0]:.4f}")
print("every check passed")
```

Running it gives:

```
interlayer, hafnia thickness: 1.00, 2.00 nm
their device-to-device std: 0.020, 0.050 nm
permittivities SiO2, HfO2: 3.9, 20.0
dielectric voltage: 2.00 V; Gamma: 2.50 cm/MV
intrinsic slope beta: 1.200; eta0: 1000 s
area: 0.10 um^2; cell edge: 1.0 nm
cell number N: 100000; ln N: 11.513
equivalent thickness x: 1.390 nm
field in interlayer: 14.39 MV/cm
field in hafnia: 2.81 MV/cm
field part of sensitivity: 25.88 per nm
cell part of sensitivity: 9.59 per nm
total for t_i: 35.47; for t_k: 5.05 per nm
finite differences t_i, t_k: 35.47, 5.05 per nm
std of ln eta from t_i: 0.7095
std of ln eta from t_k: 0.2523
total s: 0.7530; s^2: 0.5670
intrinsic variance pi^2/(6 beta^2): 1.1423
Var(ln T) formula: 1.7093
Var(ln T) quadrature: 1.7093
matched slope beta_a: 0.9810
beta_a/beta: 0.8175
matched scale eta_a: 1113.4 s
large-beta ceiling pi/(sqrt6 s): 1.7033
likelihood slope: 0.8638
likelihood scale: 1149.1 s
slope-drop ratio at s=0.05: 1.9957
local slope at F=0.0001: 1.1999
local slope at F=0.01: 1.1926
local slope at F=0.5: 0.9398
local slope at F=0.99: 0.5951
early factor exp(beta^2 s^2/2): 1.5042
100 ppm life, mixture: 0.3303 s
100 ppm life, matched Weibull: 0.0931 s
100 ppm life, likelihood fit: 0.0269 s
100 ppm life, no variation: 0.4642 s
mixture/matched life ratio: 3.547
no-variation/mixture life ratio: 1.405
nonlinear model Var(ln T): 1.7258
Monte Carlo Var(ln T), 1000000 devices: 1.7241
nonlinear model matched slope: 0.9763
nonlinear model skewness of ln eta: -0.0999
nonlinear model 100 ppm life: 0.2839 s
nonlinear local slope there: 1.1749
temperature 398.15 K, std 1.0 K, Ea 0.7 eV
  gives std of ln eta: 0.0512
voltage std 5.0 mV gives: 0.0899
leakage 10 A/cm^2, series 1000 ohm
  drop: 10.00 uV; shift of ln eta: 1.8e-04
roughness 0.05 nm, 1000 patches of 10 nm
  std of ln eta: 0.192; mean shift: -1.87
s with these spreads added: 0.7838
matched slope then, constant beta (too high): 0.9677
every check passed
```
